# Integrability of table and neural-network charge models

**Statement.** On a simply connected bias domain, continuously differentiable capacitances $C_{ij}(\mathbf V)$ derive from a terminal charge $Q_i(\mathbf V)$ if and only if

$$\frac{\partial C_{ij}}{\partial V_k}=\frac{\partial C_{ik}}{\partial V_j}\qquad\text{for all } j,k. \tag{1}$$

If (1) fails at some bias, there is a closed bias cycle that delivers a nonzero net charge to terminal $i$.

### 1. At "capacitances": premises and signs

The device has $n+1$ terminals. One is the reference, and the voltages $\mathbf V=(V_1,\dots,V_n)$ of the others are measured from it. Currents count as positive into the device. There are three premises.

- The model is quasi-static. The current into terminal $i$ is a conduction current, fixed by the instantaneous bias, plus the capacitive current $J_i$ given below. Temperature and any internal state are held fixed.
- The bias domain $D$ is open and connected, and the $C_{ij}$ have continuous first derivatives on it.
- Bias paths lie in $D$ and are continuous and piecewise continuously differentiable.

The capacitive current is

$$J_i=\sum_j C_{ij}(\mathbf V)\,\frac{dV_j}{dt}. \tag{2}$$

"Derive from a terminal charge" means that a single-valued function $Q_i$ exists on $D$ with $C_{ij}=\partial Q_i/\partial V_j$ for every $j$. No minus sign is attached to off-diagonal entries. The index $i$ stays fixed in the proof, so each row of the matrix is a separate problem.

Define the *defect*

$$\Omega_{ijk}=\frac{\partial C_{ik}}{\partial V_j}-\frac{\partial C_{ij}}{\partial V_k}. \tag{3}$$

Condition (1) says that the defect vanishes. Since it is antisymmetric in $j$ and $k$, each row has $n(n-1)/2$ conditions: none for a two-terminal diode, one for a three-terminal bipolar or field-effect transistor.

### 2. At "net charge": a property of the path

Integrating (2) along a bias path $\gamma$ gives the delivered charge

$$q_i[\gamma]=\int J_i\,dt=\int_\gamma\sum_j C_{ij}\,dV_j. \tag{4}$$

Time has dropped out. The charge is independent of the speed of traversal and changes sign when the path is reversed.

**Lemma.** $Q_i$ exists if and only if $q_i=0$ on every closed path.

If $Q_i$ exists, the chain rule turns (2) into $J_i=dQ_i/dt$. Then $q_i$ is the difference of $Q_i$ between the end points, which is zero for a closed path.

Conversely, let every closed path give zero. Choose a base point and define $Q_i(\mathbf V)$ as (4) along any path from there to $\mathbf V$; such a path exists because $D$ is open and connected. Two choices give the same value, since the first followed by the reverse of the second is closed. Extending the path by a short step $h$ along the $V_j$ axis adds the integral of $C_{ij}$ over that step. Dividing by $h$ and letting $h\to0$ gives $\partial Q_i/\partial V_j=C_{ij}$, by continuity.

Two charges with the same derivatives on a connected domain differ by a constant, and that constant does not enter the current.

### 3. At "only if": mixed derivatives

Suppose $Q_i$ exists. Its first derivatives are the $C_{ij}$, so by the second premise its second derivatives are continuous. Schwarz's theorem then allows the order of differentiation to be exchanged:

$$\frac{\partial C_{ij}}{\partial V_k}=\frac{\partial^2Q_i}{\partial V_k\,\partial V_j}=\frac{\partial^2Q_i}{\partial V_j\,\partial V_k}=\frac{\partial C_{ik}}{\partial V_j}.$$

This direction makes no use of simple connectivity.

### 4. At "a closed bias cycle": constructing one

Put $x=V_j$ and $y=V_k$, and hold the other voltages fixed. Take a filled rectangle $x_0\le x\le x_1$, $y_0\le y\le y_1$ inside $D$, and go round it counterclockwise, with $x$ to the right and $y$ upward. Pairing opposite sides in (4) gives

$$q_i=\int_{x_0}^{x_1}\big[C_{ij}(x,y_0)-C_{ij}(x,y_1)\big]dx+\int_{y_0}^{y_1}\big[C_{ik}(x_1,y)-C_{ik}(x_0,y)\big]dy.$$

By the fundamental theorem of calculus, the first bracket is $-\int(\partial C_{ij}/\partial y)\,dy$ and the second is $\int(\partial C_{ik}/\partial x)\,dx$. Hence

$$q_i=\iint\Omega_{ijk}\,dV_j\,dV_k. \tag{5}$$

The defect is thus the net charge per unit area of the voltage plane.

Now let it have the value $\Omega^*\ne0$ at some bias. By continuity there is a rectangle around that bias, of area $S>0$, on which the defect keeps its sign and has magnitude at least $|\Omega^*|/2$. Equation (5) gives $|q_i|\ge|\Omega^*|S/2>0$, which proves the last sentence of the statement.

### 5. At "if": first on a convex region

In an open convex part of $D$, choose a base point $\mathbf V^0$ and put $\mathbf u=\mathbf V-\mathbf V^0$. The straight segment from $\mathbf V^0$ to $\mathbf V$ stays in the region, so we may define

$$\tilde Q_i(\mathbf V)=\int_0^1\sum_j u_j\,C_{ij}(\mathbf V^0+s\mathbf u)\,ds. \tag{6}$$

The integrand has continuous derivatives, which permits differentiation under the integral sign:

$$\frac{\partial\tilde Q_i}{\partial V_k}=\int_0^1\Big[C_{ik}+s\sum_j u_j\frac{\partial C_{ij}}{\partial V_k}\Big]ds.$$

All functions in the integrand are evaluated at $\mathbf V^0+s\mathbf u$. By (3), replace $\partial C_{ij}/\partial V_k$ with $\partial C_{ik}/\partial V_j-\Omega_{ijk}$. The terms without the defect form a total derivative,

$$C_{ik}+s\sum_j u_j\frac{\partial C_{ik}}{\partial V_j}=\frac{d}{ds}\big[s\,C_{ik}(\mathbf V^0+s\mathbf u)\big],$$

whose integral is $C_{ik}(\mathbf V)$. Therefore

$$\frac{\partial\tilde Q_i}{\partial V_k}=C_{ik}(\mathbf V)-\int_0^1 s\sum_j u_j\,\Omega_{ijk}\,ds. \tag{7}$$

When (1) holds, the last term vanishes and $\tilde Q_i$ is the required charge. When (1) fails, (6) still defines a single-valued charge, and the last term of (7) is the amount by which its derivatives differ from the fitted capacitances.

### 6. At "simply connected": from balls to the whole domain

Simple connectivity means that every closed path $\gamma(\tau)$, $0\le\tau\le1$, can be shrunk to a point within $D$. That is, there is a continuous map $H(s,\tau)$ of the unit square into $D$ with $H(0,\tau)=\gamma(\tau)$, with $H(1,\tau)$ constant, and with $H(s,0)=H(s,1)$.

The image of the square is compact and $D$ is open. There is therefore a radius $\rho>0$ such that the ball of that radius about any image point lies in $D$. Because $H$ is uniformly continuous, the square can be cut into a grid so fine that the image of each cell lies in one such ball.

Join the images of neighbouring grid nodes by straight segments. Each cell becomes a closed quadrilateral inside a ball. A ball is convex, so if (1) holds, comment 5 supplies a charge there and the quadrilateral gives $q_i=0$.

Add these zeros over all cells, taken with the same orientation. Every interior edge occurs twice in opposite directions and cancels. The sides $\tau=0$ and $\tau=1$ cancel each other, and the side $s=1$ is a single point. What remains is a polygon inscribed in $\gamma$, which must also give zero.

Each chord of the polygon shares a ball with the arc of $\gamma$ that it replaces, so chord and arc deliver the same charge. Thus $q_i[\gamma]=0$ for every closed path, and the lemma supplies $Q_i$ on all of $D$. This completes the proof.

### 7. At "simply connected" again: a domain with a hole

Remove the origin from the $(V_1,V_2)$ plane and, with a constant charge $\kappa\neq0$, take

$$C_{i1}=-\frac{\kappa V_2}{V_1^2+V_2^2},\qquad C_{i2}=\frac{\kappa V_1}{V_1^2+V_2^2}.$$

Both cross derivatives equal $\kappa(V_2^2-V_1^2)/(V_1^2+V_2^2)^2$, so (1) holds throughout the domain. On a circle about the origin with polar angle $\theta$, however, the integrand of (4) is $\kappa\,d\theta$, and one turn delivers $2\pi\kappa$. By the lemma no charge function exists. The premise of simple connectivity therefore cannot be dropped.

### 8. At equation (1): two conditions distinct from it

*Kirchhoff's current law* for the capacitive currents fixes the row of the reference terminal, labelled 0, as $C_{0j}=-\sum_{i=1}^n C_{ij}$. This can be arranged for any fitted rows, whatever their defects. It makes the net charge that enters one terminal leave through the others, but it does not make that charge zero.

*Reciprocity*, $C_{ij}=C_{ji}$, compares different rows. If all the charges exist, the work done on them in a cycle is

$$\oint\sum_i V_i\,dQ_i=-\oint\sum_i Q_i\,dV_i,$$

because $\sum_iV_iQ_i$ returns to its starting value. Apply the theorem with $(Q_1,\dots,Q_n)$ in place of a capacitance row. On a simply connected domain, the work vanishes for every cycle if and only if $C_{ij}=C_{ji}$.

Neither reciprocity nor (1) implies the other. For $n=2$, a constant matrix with $C_{12}\ne C_{21}$ satisfies (1), yet absorbs the work $(C_{12}-C_{21})S$ on a cycle of signed area $S$. The symmetric matrix with $C_{11}=aV_2$, $a\neq0$, and all other entries zero has $\Omega_{112}=-a$ and violates (1).

### 9. At "net charge" again: a direct current from a periodic drive

From here on take $n=2$ and write $\Omega=\Omega_{i12}$. Drive the terminals at frequency $f$, with $\theta=2\pi ft$:

$$V_1=\bar V_1+A_1\cos\theta,\qquad V_2=\bar V_2+A_2\cos(\theta-\varphi).$$

The amplitudes $A_1$ and $A_2$ are positive. The path is an ellipse whose signed area, positive for counterclockwise motion, is

$$S=\oint V_1\,dV_2=-A_1A_2\int_0^{2\pi}\cos\theta\,\sin(\theta-\varphi)\,d\theta=\pi A_1A_2\sin\varphi.$$

If the filled ellipse lies in $D$, Green's theorem extends (5) to it. With $\langle\Omega\rangle$ the area average of the defect, the mean capacitive current is

$$\bar J_i=fq_i=\pi fA_1A_2\sin\varphi\,\langle\Omega\rangle. \tag{8}$$

For a fixed path this direct current is proportional to frequency. When $\sin\varphi=0$, the path is a segment traced forward and back, and $q_i=0$ whatever the defect. A drive in phase or in antiphase therefore cannot reveal a violation.

Suppose next that the entries $C_{i1}$ and $C_{i2}$ differ from those of a row that has a charge by at most $\eta_1$ and $\eta_2$. That row contributes nothing to the cycle, and each voltage travels a total distance $4A_j$. Hence

$$|q_i|\le4(\eta_1A_1+\eta_2A_2). \tag{9}$$

### 10. Applied to tables: the interpolant must pass

Inside one table cell use local voltages $x$ and $y$, with $0<x<h_1$ and $0<y<h_2$. Interpolate the two capacitances bilinearly:

$$C_{i1}=p_0+p_1x+p_2y+p_3xy,\qquad C_{i2}=r_0+r_1x+r_2y+r_3xy.$$

These functions meet the premises within the cell, and

$$\Omega=r_1-p_2+r_3y-p_3x.$$

The defect vanishes throughout the cell if and only if $r_1=p_2$ and $p_3=r_3=0$, which is three conditions.

Since $\Omega$ is linear in $x$ and $y$, equation (5) makes the charge around the cell boundary equal to $h_1h_2$ times the defect at the centre. A zero there is a single condition. For example, $r_3=0$ and $r_1-p_2=p_3h_1/2$ give $\Omega=p_3(h_1/2-x)$. The whole cell then delivers zero, while a circuit of its left half delivers $p_3h_1^2h_2/8$.

If instead $Q_i$ is tabulated and interpolated by a twice continuously differentiable spline, the derivatives of the spline satisfy (1) by comment 3.

### 11. Applied to networks: tied weights

Let one hidden layer feed two capacitance outputs:

$$C_{i1}=c_1+\sum_m\alpha_m\tanh z_m,\qquad C_{i2}=c_2+\sum_m\beta_m\tanh z_m.$$

Here $z_m=w_{m1}V_1+w_{m2}V_2+b_m$, and no weight vector $(w_{m1},w_{m2})$ is zero. Differentiation gives

$$\Omega=\sum_m(\beta_mw_{m1}-\alpha_mw_{m2})\operatorname{sech}^2z_m. \tag{10}$$

The defect vanishes if every coefficient in this sum does. If the functions $\operatorname{sech}^2z_m$ are linearly independent on $D$, that is also necessary. A zero coefficient means that the output weights of the neuron are parallel to its input weights: $(\alpha_m,\beta_m)=\lambda_m(w_{m1},w_{m2})$ for some $\lambda_m$. With the weights tied in this way, the charge is

$$Q_i=c_1V_1+c_2V_2+\sum_m\lambda_m\ln\cosh z_m+\text{const}, \tag{11}$$

as follows from $d(\ln\cosh z)/dz=\tanh z$.

More generally, let a network of any depth with twice continuously differentiable activations have $Q_i$ as its output. By comment 3, the capacitances obtained by differentiating it satisfy (1) for every choice of weights.

### 12. Numerical illustration: the gate row of a GaAs power transistor model

Take the source as reference, with $V_1=V_{GS}$, $V_2=V_{DS}$ and $i=1$ for the gate. Set the capacitance scale by $C_0=\varepsilon_r\varepsilon_0W_gL_g/d$. The static dielectric constant of GaAs is $\varepsilon_r$ = 12.87 (compiled value at 300 K, Rakita 2019). An assumed gate width $W_g$ = 2 mm, gate length $L_g$ = 500 nm and depletion depth $d$ = 100 nm give $C_0$ = 1.14 pF.

The network has two neurons and is defined on the whole voltage plane. All its parameters are assumed, so the results belong to this model. The offsets are $c_1/C_0$ = 0.75 and $c_2/C_0$ = −0.15, and the weights are as follows.

| $m$ | $w_{m1}$ (1/V) | $w_{m2}$ (1/V) | $b_m$ | $\alpha_m/C_0$ | $\beta_m/C_0$ |
|---|---|---|---|---|---|
| 1 | 2 | 0.1 | 3.2 | 0.4 | 0 |
| 2 | 0.25 | −0.25 | 1.5 | 0.1 | −0.1 |

Neuron 2 is tied. Neuron 1 is not, since tying would require $\beta_1=\alpha_1w_{12}/w_{11}$ = 22.8 fF. Equation (10) reduces to $\Omega=\Omega_0\operatorname{sech}^2z_1$, with $\Omega_0$ = −45.6 fF/V.

Drive the model about $\bar V_1$ = −2 V and $\bar V_2$ = 8 V, with $A_1$ = 1 V, $A_2$ = 6 V, $\varphi=5\pi/6$ and $f$ = 2 GHz. The ellipse has area $S$ = 9.42 V², and $z_1=0$ at its centre.

To average the defect, write $V_1=\bar V_1+A_1X$ and $V_2=\bar V_2+A_2(X\cos\varphi+Y\sin\varphi)$. This maps the unit disc onto the filled ellipse with a constant Jacobian, so area averages are preserved. Now $z_1$ is linear in $X$ and $Y$, and a rotation of the disc brings it to the form $z_1=Z\xi$, where

$$Z^2=(w_{11}A_1+w_{12}A_2\cos\varphi)^2+(w_{12}A_2\sin\varphi)^2.$$

The chord of the disc at $\xi$ has length $2\sqrt{1-\xi^2}$, so

$$\frac{\langle\Omega\rangle}{\Omega_0}=\frac2\pi\int_{-1}^{1}\sqrt{1-\xi^2}\,\operatorname{sech}^2(Z\xi)\,d\xi.$$

With $Z$ = 1.51, this ratio is 0.671. Equation (8) then gives a net gate charge of **−288 fC per cycle** and a mean capacitive gate current of **−0.577 mA**. The negative sign means that charge flows out of the gate terminal, although the bias returns to its starting point in every period.

Direct integration of (4) gives the same charge, as the sum of $\oint C_{11}\,dV_1$ = −160 fC and $\oint C_{12}\,dV_2$ = −128 fC. The row differs from the tied one by $\eta_1=0$ and $\eta_2$ = 22.8 fF, and the result respects the bound (9) of 547 fC.

Finally, set $\beta_1$ to its tied value, which changes $C_{12}$ by at most 2.0 percent of $C_0$. The first integral is unchanged, the second becomes 160 fC, and the two cancel. The gate charge is now given by (11), and the net charge is zero on every closed bias cycle.